# Cube-Root Growth of a Pulsed Implantation Sheath and Its Limits: test program

```python
"""
Result under test: after a step to -V0 the ion sheath in a uniform plasma obeys
    s^3 = s0^3 * (1 + (2/3) * w_pi * t),
if the Child-law current is supplied only by the receding sheath edge.
  s     sheath width          s0   = sqrt(2 eps0 V0 / (e n0)), matrix sheath
  n0    plasma density        u0   = sqrt(2 e V0 / M), full-energy ion speed
  M     ion mass              w_pi = u0 / s0, ion plasma frequency
  u_b   Bohm speed sqrt(kTe/M); with this inflow the Child-law width tends to
        s_c = s0 * sqrt(2 u0 / (9 u_b)).
An independent moving-sheet calculation uses only Newton's law, Gauss's law
and the fixed voltage. Its units are s0 = 1, 1/w_pi = 1, hence u0 = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def moving_sheets(t_end, inflow=0.0, rise=0.0, dt=0.02, h=5e-4):
    """Follow ion sheets of areal density h; the edge follows from the voltage.

    inflow: initial ion speed towards the electrode; rise: linear voltage rise.
    """
    steps = int(round(t_end / dt))
    label = (np.arange(int(25 / h)) + 0.5) * h      # starting positions
    x = label.copy()
    v = np.full(label.size, -inflow)
    times = np.arange(steps + 1) * dt
    edge = np.zeros(steps + 1)
    landed = np.zeros(steps + 1, dtype=int)
    edge[0] = 0.0 if rise > 0 else 1.0
    edge_label = edge[0]
    lo = hi = 0
    for n in range(steps):
        new_hi = int(edge_label / h) + 2
        if new_hi > hi:
            x[hi:new_hi] = label[hi:new_hi] - inflow * times[n]
            hi = new_hi
        kick = dt / 2 if n == 0 else dt
        v[lo:hi] -= kick * np.maximum(edge_label - label[lo:hi], 0.0)
        x[lo:hi] += dt * v[lo:hi]
        while lo < hi and x[lo] <= 0:
            lo += 1
        t = times[n + 1]
        voltage = min(1.0, t / rise) if rise > 0 else 1.0
        front = hi * h - inflow * t
        edge[n + 1] = np.sqrt(voltage - 2 * h * x[lo:hi].sum() + front**2)
        edge_label = edge[n + 1] + inflow * t
        landed[n + 1] = lo
    return dict(t=times, s=edge, landed=landed, x=x, v=v, label=label,
                lo=lo, h=h)


# ---------------- example inputs (SI) ----------------
e, eps0, kB = const.e, const.epsilon_0, const.k
V0, n0, M, Te = 20e3, 1e16, 50 * const.atomic_mass, 3.0
pulse, rise_time = 2e-6, 0.2e-6
pressure_mtorr, T_gas, sigma_cx = 0.5, 300.0, 5e-19
wafer_radius, yield_se = 0.150, 3.0

s0 = np.sqrt(2 * eps0 * V0 / (e * n0))
u0 = np.sqrt(2 * e * V0 / M)
w_pi = u0 / s0
u_b = np.sqrt(e * Te / M)
s_c = s0 * np.sqrt(2 * u0 / (9 * u_b))


def child_current(s):
    return 4 / 9 * eps0 * np.sqrt(2 * e / M) * V0**1.5 / s**2


def width_cube(t):
    return s0 * (1 + 2 / 3 * w_pi * t) ** (1 / 3)


def time_bohm(s):
    def primitive(y):
        return s_c * np.arctanh(y / s_c) - y
    return (primitive(s) - primitive(s0)) / u_b


def width_bohm(t):
    return brentq(lambda s: time_bohm(s) - t, s0, s_c * (1 - 1e-12))


# ---------------- Child coefficient from Poisson's equation ----------------
# Scaled equation phi'' = phi**(-1/2), ions starting almost at rest.
# A starting potential d shifts the coefficient by about sqrt(d).
start_potential = 1e-12
sol = solve_ivp(lambda z, y: [y[1], y[0] ** -0.5], (0, 1),
                [start_potential, 0.0],
                method="DOP853", rtol=1e-9, atol=1e-16)
child_coefficient = 1 / sol.y[0, -1] ** 1.5
assert abs(child_coefficient - 4 / 9) < 1e-4

# ---------------- closed growth laws against integration in SI -------------
for speed, formula in ((0.0, width_cube), (u_b, width_bohm)):
    sol = solve_ivp(lambda t, s: child_current(s) / (e * n0) - speed,
                    (0, pulse), [s0], rtol=1e-9, atol=1e-13)
    assert abs(sol.y[0, -1] / formula(pulse) - 1) < 1e-6

# ---------------- moving sheets, ions initially at rest --------------------
t_long = 1500.0
run = moving_sheets(t_long)
t, s = run["t"], run["s"]
assert np.all(np.diff(s) > 0)
s_500, s_end = np.interp(500.0, t, s), s[-1]
exponent = np.log(s_end / s_500) / np.log(t_long / 500.0)
assert abs(exponent - 1 / 3) < 0.005

late = s > 5
slope, offset = np.polyfit(s[late], s[late] ** 3 - 2 / 3 * t[late], 1)
assert abs(slope - 0.8) < 0.08

lo, h = run["lo"], run["h"]
content_times_s = (s_end - lo * h) * s_end
assert abs(content_times_s / (2 / 3) - 1) < 0.03
late_energy = np.mean(run["v"][lo - 50:lo] ** 2)
assert abs(late_energy - 1) < 0.03

# Separation of neighbouring sheets against 1 + tau^2/2.
inside = slice(lo, int(s_end / h) - 2)
tau = t_long - np.interp(run["label"][inside], s, t)
stretch = np.gradient(run["x"][inside], h)
use = tau > 2
use[[0, -1]] = False
stretch_error = np.max(np.abs(stretch[use] / (1 + tau[use]**2 / 2) - 1))
assert stretch_error < 0.02

# ---------------- moving sheets with Bohm inflow ---------------------------
run_b = moving_sheets(t_long, inflow=u_b / u0)
tau_pulse = w_pi * pulse
s_sheet = np.interp(tau_pulse, t, s) * s0
s_sheet_b = np.interp(tau_pulse, run_b["t"], run_b["s"]) * s0
s_limit = run_b["s"][-1] * s0
assert abs(s_sheet / width_cube(pulse) - 1) < 0.10
assert abs(s_sheet_b / width_bohm(pulse) - 1) < 0.10
assert abs(s_limit / s_c - 1) < 0.03

# Largest local exponent d ln s / d ln t once Bohm inflow is included.
grid = np.linspace(s0 * 1.0001, s_c * 0.9999, 20000)
local = time_bohm(grid) * u_b * (s_c**2 / grid**2 - 1) / grid
best = np.argmax(local)

# ---------------- example results and neglected effects --------------------
run_r = moving_sheets(tau_pulse, rise=w_pi * rise_time)
s_rise = run_r["s"][-1] * s0
s_pulse, s_pulse_b = width_cube(pulse), width_bohm(pulse)
hits = int(np.interp(tau_pulse, t, run["landed"]))
dose = hits * h * s0 * n0
energies = run["v"][:hits] ** 2
pressure = pressure_mtorr * 1e-3 * const.torr
free_path = kB * T_gas / (pressure * sigma_cx)
collided = 1 - np.exp(-s_pulse / free_path)
debye = np.sqrt(eps0 * Te / (e * n0))
J_end = child_current(s_pulse)
se_charge = yield_se * np.sqrt(const.m_e / M)


def show(name, value, unit="", digits=4):
    print(f"{name}: {value:.{digits}g} {unit}".rstrip())


show("Input voltage V0", V0 / 1e3, "kV")
show("Input plasma density n0", n0 / 1e6, "cm^-3")
show("Input ion mass", M / const.atomic_mass, "u")
show("Input electron temperature", Te, "eV")
show("Input pulse length", pulse * 1e6, "us")
show("Matrix sheath s0", s0 * 1e3, "mm")
show("Full-energy ion speed u0", u0 / 1e3, "km/s")
show("Ion plasma frequency w_pi", w_pi / 1e6, "rad/us")
show("w_pi * pulse", tau_pulse)
show("Child coefficient, integrated", child_coefficient, "", 5)
print("Sheath s/s0: w_pi*t, moving sheets, cube-root formula")
for q in (3, 10, 30, 100, 500, 1500):
    print(f"  {q:5d}  {np.interp(q, t, s):.4f}  {(1+2*q/3)**(1/3):.4f}")
show("Exponent, sheets, w_pi*t 500 to 1500", exponent)
show("Coefficient of s in s^3-(2/3)t, sheets", slope, "", 3)
show("Intercept of line fitted to s^3-(2/3)t, sheets", offset, "", 2)
show("Late content times s, sheets", content_times_s, "", 3)
show("Late arrival energy / eV0, sheets", late_energy, "", 3)
show("Largest error of 1+tau^2/2", stretch_error, "", 2)
show("Pulse-end width, formula", s_pulse * 1e3, "mm")
show("Pulse-end width, sheets", s_sheet * 1e3, "mm")
show("Pulse-end quasi-steady transit time 3s/u0", 3 * s_pulse / u0 * 1e6, "us", 3)
show("Pulse-end (2/3)(s0/s)^2", 2 / 3 * (s0 / s_pulse) ** 2, "", 3)
show("Child current at s0", child_current(s0) / 10, "mA/cm^2", 3)
show("Child current at pulse end", J_end / 10, "mA/cm^2", 3)
show("Dose landed by pulse end, sheets", dose / 1e4, "cm^-2", 3)
show("Mean arrival energy, sheets", energies.mean() * V0 / 1e3, "keV", 3)
show("Dose share below 0.9 eV0", 100 * np.mean(energies < 0.9), "%", 3)
show("Surface field at t=0", 2 * V0 / s0 / 1e5, "kV/cm", 3)
show("Surface field at pulse end", 4 * V0 / (3 * s_pulse) / 1e5, "kV/cm", 3)
show("Bohm speed", u_b / 1e3, "km/s")
show("Edge speed at pulse end, no inflow", J_end / (e * n0) / 1e3, "km/s", 3)
show("Bohm-limited width s_c", s_c * 1e3, "mm")
show("Width with inflow at end of run, sheets", s_limit * 1e3, "mm")
show("Pulse-end width with inflow, formula", s_pulse_b * 1e3, "mm")
show("Pulse-end width with inflow, sheets", s_sheet_b * 1e3, "mm")
show("Largest local exponent with inflow", local[best], "", 3)
show("  reached at time", time_bohm(grid[best]) * 1e6, "us", 3)
show("Rise time, rough", rise_time * 1e6, "us")
show("Pulse-end width with this rise, sheets", s_rise * 1e3, "mm")
print(f"Gas, rough: {pressure_mtorr} mTorr, {T_gas:.0f} K, "
      f"cross-section {sigma_cx*1e4:.0e} cm^2")
show("Charge-exchange free path", free_path * 1e3, "mm", 3)
show("Ions colliding over pulse-end width", 100 * collided, "%", 2)
show("Width / wafer radius (150 mm)", s_pulse / wafer_radius, "", 2)
show("Debye length", debye * 1e3, "mm", 2)
show("Secondary yield, rough", yield_se)
show("Child current plus secondaries, pulse end", J_end * (1 + yield_se) / 10,
     "mA/cm^2", 3)
show("Secondary/ion charge density scale", se_charge, "", 2)
print("checks complete")
```

It prints:

```
Input voltage V0: 20 kV
Input plasma density n0: 1e+10 cm^-3
Input ion mass: 50 u
Input electron temperature: 3 eV
Input pulse length: 2 us
Matrix sheath s0: 14.87 mm
Full-energy ion speed u0: 277.8 km/s
Ion plasma frequency w_pi: 18.69 rad/us
w_pi * pulse: 37.37
Child coefficient, integrated: 0.44445
Sheath s/s0: w_pi*t, moving sheets, cube-root formula
      3  1.4766  1.4422
     10  2.0292  1.9718
     30  2.8162  2.7589
    100  4.1225  4.0750
    500  6.9728  6.9405
   1500  10.0270  10.0033
Exponent, sheets, w_pi*t 500 to 1500: 0.3307
Coefficient of s in s^3-(2/3)t, sheets: 0.802
Intercept of line fitted to s^3-(2/3)t, sheets: 0.093
Late content times s, sheets: 0.667
Late arrival energy / eV0, sheets: 0.997
Largest error of 1+tau^2/2: 0.0027
Pulse-end width, formula: 44 mm
Pulse-end width, sheets: 44.83 mm
Pulse-end quasi-steady transit time 3s/u0: 0.475 us
Pulse-end (2/3)(s0/s)^2: 0.0761
Child current at s0: 9.89 mA/cm^2
Child current at pulse end: 1.13 mA/cm^2
Dose landed by pulse end, sheets: 4.14e+10 cm^-2
Mean arrival energy, sheets: 15.9 keV
Dose share below 0.9 eV0: 51.9 %
Surface field at t=0: 26.9 kV/cm
Surface field at pulse end: 6.06 kV/cm
Bohm speed: 2.406 km/s
Edge speed at pulse end, no inflow: 7.05 km/s
Bohm-limited width s_c: 75.31 mm
Width with inflow at end of run, sheets: 76.17 mm
Pulse-end width with inflow, formula: 41.1 mm
Pulse-end width with inflow, sheets: 42.19 mm
Largest local exponent with inflow: 0.281
  reached at time: 1.15 us
Rise time, rough: 0.2 us
Pulse-end width with this rise, sheets: 43.96 mm
Gas, rough: 0.5 mTorr, 300 K, cross-section 5e-15 cm^2
Charge-exchange free path: 124 mm
Ions colliding over pulse-end width: 30 %
Width / wafer radius (150 mm): 0.29
Debye length: 0.13 mm
Secondary yield, rough: 3
Child current plus secondaries, pulse end: 4.52 mA/cm^2
Secondary/ion charge density scale: 0.0099
checks complete
```
